# The Shockley-Ramo theorem in a depletion layer with fixed space charge: a numerical check

```python
"""Shockley-Ramo theorem with fixed space charge.
Result under test: a carrier q with velocity v drives the current
    i_k = q v . E_k,   E_k = -grad(psi_k)
from the circuit into electrode k.  psi_k solves the charge-free Poisson
equation with 1 on electrode k and 0 on the others.  Fixed space charge changes
the path of the carrier, not E_k.  If mobile charge follows the potential,
psi_k becomes the derivative of the potential with respect to the bias of k.
Planar layer: n+ contact at x = 0, p+ contact at x = d, donor density N,
potential drop V from n+ to p+.  Holes move towards positive x.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


def show(label, value, unit="", digits=5):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- Two-dimensional test, dimensionless, three electrodes ----------
nx, ny = 61, 31
h = 1.0 / (ny - 1)


def node(i, j):
    return i * ny + j


rows, cols, vals = [], [], []


def add_link(a, b, strength):
    rows.extend([a, b, a, b])
    cols.extend([a, b, b, a])
    vals.extend([strength, strength, -strength, -strength])


for i in range(nx):
    for j in range(ny):
        if j < ny - 1:
            part = 0.5 if i in (0, nx - 1) else 1.0
            add_link(node(i, j), node(i, j + 1), part * (1 + 0.3 * (j + 0.5) * h))
        if i < nx - 1:
            part = 0.5 if j in (0, ny - 1) else 1.0
            add_link(node(i, j), node(i + 1, j), part * (1 + 0.3 * j * h))
stiffness = coo_matrix((vals, (rows, cols)), shape=(nx * ny, nx * ny)).tocsr()

electrodes = [
    np.array([node(i, 0) for i in range(nx)]),
    np.array([node(i, ny - 1) for i in range(0, 28)]),
    np.array([node(i, ny - 1) for i in range(33, nx)]),
]
metal = np.concatenate(electrodes)
free = np.setdiff1d(np.arange(nx * ny), metal)
factor = splu(stiffness[free][:, free].tocsc())
coupling = stiffness[free][:, metal]


def solve_plane(voltages, charge):
    """Potential at all nodes and surface charge on each electrode."""
    phi = np.zeros(nx * ny)
    for nodes, voltage in zip(electrodes, voltages):
        phi[nodes] = voltage
    phi[free] = factor.solve(charge[free] - coupling @ phi[metal])
    surface = stiffness @ phi - charge
    return phi, np.array([surface[nodes].sum() for nodes in electrodes])


def cell_of(r):
    i, j = int(r[0] / h), int(r[1] / h)
    return i, j, r[0] / h - i, r[1] / h - j


def gradient(phi, r):
    i, j, fx, fy = cell_of(r)
    a, b = phi[node(i, j)], phi[node(i + 1, j)]
    c, e = phi[node(i, j + 1)], phi[node(i + 1, j + 1)]
    return np.array([(b - a) * (1 - fy) + (e - c) * fy,
                     (c - a) * (1 - fx) + (e - b) * fx]) / h


def point_charge(r):
    i, j, fx, fy = cell_of(r)
    charge = np.zeros(nx * ny)
    charge[node(i, j)] = (1 - fx) * (1 - fy)
    charge[node(i + 1, j)] = fx * (1 - fy)
    charge[node(i, j + 1)] = (1 - fx) * fy
    charge[node(i + 1, j + 1)] = fx * fy
    return charge


nothing = np.zeros(nx * ny)
space_charge = np.zeros(nx * ny)
for i in range(nx):
    for j in range(1, ny - 1):
        area = h * h * (0.5 if i in (0, nx - 1) else 1.0)
        space_charge[node(i, j)] = 0.8 * i * h * area
weighting = [solve_plane(np.eye(3)[k], nothing)[0] for k in range(3)]
bias = np.array([1.0, 0.0, 0.0])
paths = []
theorem_error = wrong_field_error = largest_current = 0.0
for fixed in (nothing, space_charge):
    background = solve_plane(bias, fixed)[0]
    r = np.array([0.93, 0.11])
    path = [r]
    for _ in range(30):
        middle = r - 0.01 * gradient(background, r)
        r = r - 0.02 * gradient(background, middle)
        path.append(r)
    paths.append(np.array(path))
    for r in path[::5]:
        velocity = -gradient(background, r)
        dt = 1e-6
        later = solve_plane(bias, fixed + point_charge(r + dt * velocity))[1]
        earlier = solve_plane(bias, fixed + point_charge(r - dt * velocity))[1]
        direct = (later - earlier) / (2 * dt)
        ramo = np.array([-velocity @ gradient(psi, r) for psi in weighting])
        theorem_error = max(theorem_error, np.abs(direct - ramo).max())
        largest_current = max(largest_current, np.abs(direct).max())
        if fixed is space_charge:
            wrong = velocity @ velocity / bias[0]
            wrong_field_error = max(wrong_field_error,
                                    abs(wrong - direct[0]) / abs(direct[0]))
separation = np.linalg.norm(paths[0] - paths[1], axis=1).max()
assert theorem_error < 1e-6 * max(1.0, largest_current)
assert separation > 0.03
assert wrong_field_error > 0.05
print("Two-dimensional test (layer height = 1, dimensionless)")
show("Largest current error of theorem", theorem_error, "", 2)
show("Largest current in test", largest_current, "", 3)
show("Largest path separation due to space charge", separation, "", 3)
show("Relative error if actual field is used", wrong_field_error, "", 3)


# ---------- Point carrier between wide plates: sum over images ----------
def plate_fraction(s):
    """Minus the induced charge / q on plate x=0; carrier at s, spacing 1."""
    images = s + 2.0 * np.arange(-2000, 2001)
    points, weights = np.polynomial.legendre.leggauss(40)
    total = 0.0
    for low, high in ((0, 0.5), (0.5, 2), (2, 5), (5, 10)):
        radius = 0.5 * (high - low) * points + 0.5 * (high + low)
        density = (images / (radius[:, None]**2 + images**2)**1.5).sum(axis=1)
        total += 0.5 * (high - low) * np.sum(weights * radius * density)
    return total


image_error = max(abs(plate_fraction(s) - (1 - s)) for s in (0.1, 0.37, 0.8))
assert image_error < 1e-5
show("Image-sum error of induced fraction", image_error, "", 2)

# ---------- GaAs layer: chosen geometry, rough material parameters ----------
q = const.e
d, x0 = 10e-6, 1e-6
donors = 1e20
drop = 10.0
temperature = 300.0
eps_r = 12.9
eps = eps_r * const.epsilon_0
hole_mobility, saturation = 0.04, 1e5
thermal = const.k * temperature / q


def field(x, density):
    return drop / d + q * density / eps * (x - d / 2)


def speed(electric):
    return hole_mobility * electric / (1 + hole_mobility * electric / saturation)


def potential(x):
    return drop - field(0, donors) * x - q * donors * x**2 / (2 * eps)


def fly(density):
    def reached(t, y):
        return y[0] - d
    reached.terminal = True
    return solve_ivp(lambda t, y: [speed(field(y[0], density))], (0, 2e-9),
                     [x0], events=reached, dense_output=True,
                     rtol=1e-9, atol=1e-16, max_step=5e-12)


flight, plain_flight = fly(donors), fly(0.0)
transit = flight.t_events[0][0]
plain_transit = plain_flight.t_events[0][0]
formula_transit = (eps / (hole_mobility * q * donors)
                   * np.log(field(d, donors) / field(x0, donors))
                   + (d - x0) / saturation)
assert abs(transit / formula_transit - 1) < 1e-6
assert abs(plain_transit * speed(drop / d) / (d - x0) - 1) < 1e-6
collected = []
for run, density, end in ((flight, donors, transit),
                          (plain_flight, 0.0, plain_transit)):
    times = np.linspace(0, end, 2001)
    current = q * speed(field(run.sol(times)[0], density)) / d
    collected.append(trapezoid(current, times) / q)
    assert abs(collected[-1] - plate_fraction(x0 / d)) < 1e-5
    t, dt = 100e-12, 1e-12
    before, after = (plate_fraction(run.sol(t + sign * dt)[0] / d)
                     for sign in (-1, 1))
    from_images = q * (before - after) / (2 * dt)
    from_weighting = q * speed(field(run.sol(t)[0], density)) / d
    assert abs(from_images / from_weighting - 1) < 1e-4

print("GaAs layer, fully depleted")
show("Thickness", d * 1e6, "um")
show("Release point from n+ contact", x0 * 1e6, "um")
show("Donor density", donors * 1e-6, "cm^-3")
show("Total potential drop", drop, "V")
show("Temperature", temperature, "K")
show("Relative permittivity (rough)", eps_r)
show("Hole mobility (rough)", hole_mobility * 1e4, "cm2/Vs")
show("Hole saturation speed (rough)", saturation * 100, "cm/s")
show("Full-depletion drop", q * donors * d**2 / (2 * eps), "V", 4)
print("Field at n+, release, p+: "
      + ", ".join(f"{field(x, donors) / 1e5:.3f}" for x in (0, x0, d)) + " kV/cm")
show("Field without doping", drop / d / 1e5, "kV/cm")
show("Weighting field, both cases", 1 / d / 100, "cm^-1")
for t in (0.0, 100e-12, 200e-12, 300e-12):
    a, b = flight.sol(t)[0], plain_flight.sol(t)[0]
    ia = q * speed(field(a, donors)) / d * 1e9
    ib = q * speed(field(b, 0.0)) / d * 1e9
    print(f"t={t * 1e12:.0f} ps: doped x={a * 1e6:.3f} um, i={ia:.4f} nA; "
          f"undoped x={b * 1e6:.3f} um, i={ib:.4f} nA")
show("Final current, doped", q * speed(field(d, donors)) / d * 1e9, "nA", 4)
show("Transit time, doped", transit * 1e12, "ps", 4)
show("Transit time, undoped", plain_transit * 1e12, "ps", 4)
print(f"Hole charge collected, doped and undoped: "
      f"{collected[0]:.5f}, {collected[1]:.5f} e")

# ---------- Layer with mobile electrons; Debye length and kT/e as units ----
debye = np.sqrt(eps * thermal / (q * donors))


def solve_layer(volts, contact=0.0, cells=4000, mobile=1.0, sheet=0.0, at=1):
    """Scaled potential; contact = log(electron density at n+ / donors)."""
    step = d / debye / cells
    phi = np.linspace(contact, contact - volts / thermal, cells + 1)
    source = np.ones(cells + 1)
    source[at] += sheet / step
    bands = np.full((3, cells - 1), -1 / step**2)
    for _ in range(400):
        electrons = mobile * np.exp(phi[1:-1])
        residual = (source[1:-1] - electrons
                    + (phi[:-2] - 2 * phi[1:-1] + phi[2:]) / step**2)
        bands[1] = 2 / step**2 + electrons
        change = solve_banded((1, 1), bands, residual)
        phi[1:-1] += change
        if np.abs(change).max() < 1e-6:
            return phi
    raise RuntimeError("Poisson solver did not converge")


def bias_weighting(volts, contact, cells):
    """Change of potential per change of p+ contact potential."""
    dv = 0.1 * thermal
    return (solve_layer(volts - dv, contact, cells)
            - solve_layer(volts + dv, contact, cells)) / 0.2


# Fixed charge only: field formula and energy account from the solved fields.
cells = 4000
step = d / debye / cells
positions = np.linspace(0, d, cells + 1)
static = solve_layer(drop, mobile=0.0)
assert np.abs(static * thermal + drop - potential(positions)).max() < 1e-6


def stored(at):
    """Cross energy per carrier charge, in volts."""
    extra = solve_layer(drop, mobile=0.0, sheet=1.0, at=at) - static
    return np.sum(np.diff(static) * np.diff(extra)) / step * thermal


start, centre = cells // 10, cells // 2
stored_start, stored_centre = stored(start), stored(centre)
battery_part = drop * (centre - start) / cells
carrier_part = (static[start] - static[centre]) * thermal
assert abs(battery_part - carrier_part - stored_centre + stored_start) < 1e-5
for x, value in ((x0, stored_start), (d / 2, stored_centre)):
    assert abs(value - q * donors * x * (d - x) / (2 * eps)) < 1e-5
battery_all = drop * (1 - x0 / d)
carrier_all = (static[start] - static[-1]) * thermal
assert abs(carrier_all - battery_all - stored_start) < 1e-5
show("Stored cross energy at release", stored_start, "eV", 4)
show("Stored cross energy at mid-layer", stored_centre, "eV", 4)
print(f"Release to mid-layer: battery and built-in part {battery_part:.4f}, "
      f"carrier {carrier_part:.4f} eV")
print(f"Release to p+: battery and built-in part {battery_all:.4f}, carrier {carrier_all:.4f} eV")

# Partly depleted layer: a small charge sheet tests the extended theorem.
low_drop = 3.0
sheet_node = 8 * cells // 10
sheet = 0.01
plus = solve_layer(low_drop, sheet=sheet, at=sheet_node)
minus = solve_layer(low_drop, sheet=-sheet, at=sheet_node)
contact_change = ((plus[-1] - plus[-2]) - (minus[-1] - minus[-2])) / step
induced = -contact_change / (2 * sheet)
from_bias = bias_weighting(low_drop, 0.0, cells)[sheet_node]
width = np.sqrt(2 * eps * (low_drop - thermal) / (q * donors))
from_width = 1 - 0.2 * d / width
assert abs(induced - from_bias) < 1e-3
assert abs(induced - from_width) < 2e-3
assert abs(induced - 0.8) > 0.05
print("Partly depleted layer, charge 2 um from p+ contact")
show("Potential drop from undepleted part to p+", low_drop, "V")
show("Depleted width", width * 1e6, "um", 4)
print(f"Induced fraction on p+: direct {induced:.5f}, bias derivative "
      f"{from_bias:.5f}, width formula {from_width:.5f}")
show("Fraction if full thickness were used", 1 - 0.2)
electron_mobility = 0.8
response = eps / (q * electron_mobility * donors) * d / width
show("Electron mobility (rough)", electron_mobility * 1e4, "cm2/Vs")
show("Response time of undepleted part", response * 1e12, "ps", 3)

# ---------- Size of neglected effects in the fully depleted example ----------
contact_density = 1e23
contact = np.log(contact_density / donors)


def effective_width(mesh):
    psi = bias_weighting(drop, contact, mesh)
    return 0.5 * d / (1 - psi[mesh // 2])


wide, coarse = effective_width(4000), effective_width(2000)
assert 0.9 * d < wide < d
assert abs(wide - coarse) < 0.002 * d
with_spill = solve_layer(drop, contact)
spill_field = -np.gradient(with_spill, step) * thermal / debye
spill_transit = trapezoid(1 / speed(spill_field[start:]), positions[start:])
barrier = np.exp((potential(positions) - drop) / thermal)
returning = (trapezoid(barrier[start:], positions[start:])
             / trapezoid(barrier, positions))
spread = np.sqrt(2 * hole_mobility * thermal * transit)
image_distance = np.sqrt(q / (16 * np.pi * eps * field(x0, donors)))
breakdown = 4e7
gap, light_mass, hole_mass = 1.42 * q, 0.06 * const.m_e, 0.5 * const.m_e
tunnel = (4 * np.sqrt(2 * light_mass) * gap**1.5
          / (3 * q * const.hbar * field(d, donors)))
side, load = 100e-6, 50.0
print("Neglected effects, fully depleted example")
show("Electron density at n+ contact", contact_density * 1e-6, "cm^-3")
show("Weighting width with electron spill", wide * 1e6, "um", 5)
show("Its shift on halving the mesh step", (wide - coarse) * 1e9, "nm", 2)
show("Transit time with electron spill", spill_transit * 1e12, "ps", 4)
show("Diffusion spread sqrt(2Dt), if field were uniform", spread * 1e6, "um", 2)
show("Probability of return to n+ contact", returning, "", 2)
show("Distance where image field = release field", image_distance * 1e9, "nm", 2)
show("Peak field / 400 kV/cm (breakdown here is lower)",
     field(d, donors) / breakdown, "", 2)
show("Tunnelling exponent (gap 1.42 eV, mass 0.06)", tunnel, "", 2)
show("Velocity relaxation time (hole mass 0.5)",
     hole_mobility * hole_mass / q * 1e12, "ps", 2)
show("Light crossing time", d * np.sqrt(eps_r) / const.c * 1e12, "ps", 2)
show("RC time (100 um square diode, 50 ohm)",
     load * eps * side**2 / d * 1e12, "ps", 2)
print("PASS")
```

Printed output:

```
Two-dimensional test (layer height = 1, dimensionless)
Largest current error of theorem: 2.3e-09
Largest current in test: 1.2
Largest path separation due to space charge: 0.0576
Relative error if actual field is used: 0.241
Image-sum error of induced fraction: 2.5e-06
GaAs layer, fully depleted
Thickness: 10 um
Release point from n+ contact: 1 um
Donor density: 1e+14 cm^-3
Total potential drop: 10 V
Temperature: 300 K
Relative permittivity (rough): 12.9
Hole mobility (rough): 400 cm2/Vs
Hole saturation speed (rough): 1e+07 cm/s
Full-depletion drop: 7.014 V
Field at n+, release, p+: 2.986, 4.389, 17.014 kV/cm
Field without doping: 10 kV/cm
Weighting field, both cases: 1000 cm^-1
t=0 ps: doped x=1.000 um, i=0.2393 nA; undoped x=1.000 um, i=0.4578 nA
t=100 ps: doped x=2.822 um, i=0.3483 nA; undoped x=3.857 um, i=0.4578 nA
t=200 ps: doped x=5.385 um, i=0.4752 nA; undoped x=6.714 um, i=0.4578 nA
t=300 ps: doped x=8.766 um, i=0.6078 nA; undoped x=9.571 um, i=0.4578 nA
Final current, doped: 0.6488 nA
Transit time, doped: 331.5 ps
Transit time, undoped: 315 ps
Hole charge collected, doped and undoped: 0.90000, 0.90000 e
Stored cross energy at release: 0.6312 eV
Stored cross energy at mid-layer: 1.753 eV
Release to mid-layer: battery and built-in part 4.0000, carrier 2.8778 eV
Release to p+: battery and built-in part 9.0000, carrier 9.6312 eV
Partly depleted layer, charge 2 um from p+ contact
Potential drop from undepleted part to p+: 3 V
Depleted width: 6.512 um
Induced fraction on p+: direct 0.69287, bias derivative 0.69287, width formula 0.69287
Fraction if full thickness were used: 0.8
Electron mobility (rough): 8000 cm2/Vs
Response time of undepleted part: 13.7 ps
Neglected effects, fully depleted example
Electron density at n+ contact: 1e+17 cm^-3
Weighting width with electron spill: 9.8592 um
Its shift on halving the mesh step: 0.094 nm
Transit time with electron spill: 334 ps
Diffusion spread sqrt(2Dt), if field were uniform: 0.83 um
Probability of return to n+ contact: 4.4e-07
Distance where image field = release field: 8 nm
Peak field / 400 kV/cm (breakdown here is lower): 0.043
Tunnelling exponent (gap 1.42 eV, mass 0.06): 1.7e+03
Velocity relaxation time (hole mass 0.5): 0.11 ps
Light crossing time: 0.12 ps
RC time (100 um square diode, 50 ohm): 5.7 ps
PASS
```
